Zero reflection of electrons at a step with different effective masses

**Problem**

An electron moves in a conduction band whose lower edge and effective mass both change at the plane x = 0. For x < 0 the mass is m1 and the band edge is the zero of energy. For x > 0 the mass is m2 and the edge lies at V0. Both bands are parabolic and isotropic, and the interface is abrupt. A plane wave of energy E > 0 comes from the left at angle θ to the normal. For which energies and angles is nothing reflected? Evaluate the answer for

m1 = 0.07 m0, m2 = 0.11 m0, V0 = 0.05 eV,

where m0 is the free-electron mass, and give the angle at E = 0.25 eV.

**A tempting solution**

The interface is uniform along y, so the in-plane wavenumber q is the same on both sides. Let k1 and k2 be the normal wavenumbers. On the left the wave is exp(ik1x) + r exp(−ik1x), and on the right it is t exp(ik2x), both multiplied by exp(iqy). Continuity of ψ and of ∂ψ/∂x at x = 0 gives

1 + r = t,
k1(1 − r) = k2 t,

and therefore

r = (k1 − k2)/(k1 + k2).

Reflection vanishes when k1 = k2. Since q is common to both sides, the total wavenumbers must then agree too:

2m1E/ħ² = 2m2(E − V0)/ħ².

Solving for E gives (m2 − m1)E = m2V0, or

E = m2V0/(m2 − m1) = 0.11 × 0.05 eV/0.04 = 0.1375 eV.

The angle has dropped out. On this reasoning the interface is perfectly transparent at one energy, for every angle of incidence.

**Where it fails**

Count the particles. The normal current carried by a wave of amplitude A is (ħk/m)|A|². At the supposed solution r = 0, t = 1 and k1 = k2, so the ratio of transmitted to incident current is

(k2/m2)/(k1/m1) = m1/m2 = 0.07/0.11 = 0.64.

About 36% of the electrons have disappeared, although none was reflected. The faulty step is the continuity of ∂ψ/∂x, which belongs to a problem with one mass.

With a position-dependent mass the kinetic energy operator must be Hermitian. This requirement alone does not fix its form: every ordering −(ħ²/2) m^a ∇·m^b ∇ m^a with 2a + b = −1 is Hermitian, and different orderings give different matching conditions. The form adopted here, as part of the model, is a = 0, b = −1:

−(ħ²/2)∇·[(1/m)∇ψ] + Vψ = Eψ.

Put ψ = f(x) exp(iqy). The y derivatives give −q², so

−(ħ²/2) d/dx[(1/m) df/dx] + [V + ħ²q²/(2m)] f = E f.

Integrate from −η to +η. Every term except the first has a bounded integrand, so its integral vanishes as η → 0. What remains is that (1/m) df/dx has no jump. Then df/dx is itself bounded, so f has no jump either. The matching conditions are

f continuous, (1/m) df/dx continuous.

They make the normal current, (ħ/m) Im(f* df/dx), continuous as well.

These conditions were tested without assuming them. The wave equation was integrated numerically through a smooth interface, with V and 1/m following tanh(x/w) and w = 0.005 nm. At E = 0.25 eV and four angles of incidence, the reflection probability agreed with that of the abrupt step to within 10⁻⁴. This checks the abrupt limit of the adopted operator, not the choice of operator.

**The corrected reflection amplitude**

The two conditions now read

1 + r = t,
(k1/m1)(1 − r) = (k2/m2)t.

Introduce the normal velocities v1 = ħk1/m1 and v2 = ħk2/m2, and eliminate t:

v1(1 − r) = v2(1 + r),
v1 − v2 = r(v1 + v2),
r = (v1 − v2)/(v1 + v2).

The reflection probability is R = |r|². If the electron cannot propagate on the right, k2 is imaginary. The numerator and denominator are then complex conjugates, so R = 1. At grazing incidence k1 = 0, and there is no incident normal current to transmit. Zero reflection therefore means

v1 = v2 > 0.

The normal velocities must match, not the normal wavenumbers. The first condition then gives t = 1.

**From equal velocities to an angle**

Call the common normal velocity v. Since ħk1 = m1v and ħk2 = m2v, the energy on the two sides is

E = m1v²/2 + ħ²q²/(2m1),
E = V0 + m2v²/2 + ħ²q²/(2m2).

Subtract the second equation from the first and move V0 to the left:

V0 = (m1 − m2)v²/2 + (ħ²q²/2)(1/m1 − 1/m2).

Because 1/m1 − 1/m2 = (m2 − m1)/(m1m2), this becomes

V0 = [(m2 − m1)/2][ħ²q²/(m1m2) − v²].

The incident wave has total wavenumber √(2m1E)/ħ, so

ħ²q² = 2m1E sin²θ,
v² = 2E cos²θ/m1.

Inserting both gives

V0 = (m2 − m1)E[sin²θ/m2 − cos²θ/m1].

Let μ = m2/m1. Then m2 − m1 = m1(μ − 1), and multiplying m1 into the bracket yields

V0 = (μ − 1)E[sin²θ/μ − cos²θ].

For μ ≠ 1, divide by (μ − 1)E and replace cos²θ by 1 − sin²θ:

V0/[(μ − 1)E] = sin²θ(1 + 1/μ) − 1.

Since 1 + 1/μ = (1 + μ)/μ, the angle of zero reflection θ_B obeys

sin²θ_B = [μ/(1 + μ)] {1 + V0/[(μ − 1)E]}.

The converse also holds. If θ satisfies this equation and lies below 90°, the algebra can be read backwards to give V0 + m2v1²/2 + ħ²q²/(2m2) = E. The definition of k2 gives the same equation with v2 in place of v1. Hence v2² = v1² > 0. The transmitted wave travels to the right, so v2 is positive and equals v1.

The problem therefore has a curve of solutions, one angle for each suitable energy. If the angle is given instead and V0 ≠ 0, the form before the last division gives

E_B = μV0/[(μ − 1)(sin²θ − μcos²θ)],

provided that the result is positive. At θ = 70°, for the given step, the bracket is 0.8830 − 1.5714 × 0.1170 = 0.699. Since μV0/(μ − 1) = 0.1375 eV, E_B = 0.1375/0.699 = 0.197 eV.

**Which energies have such an angle?**

The formula describes an angle below grazing if 0 ≤ sin²θ_B < 1. The lower bound requires

V0/[(μ − 1)E] ≥ −1.

For the upper bound, multiply the formula by 1 + μ:

μ + μV0/[(μ − 1)E] < 1 + μ,
μV0/[(μ − 1)E] < 1.

Two cases follow for a nonzero step.

If V0/(μ − 1) > 0, the heavier mass is on the side with the higher band edge. The lower bound is automatic, and the upper one requires

E > μV0/(μ − 1).

As E rises from this threshold, θ_B falls from 90° towards arctan √μ.

If V0/(μ − 1) < 0, the lighter mass is on the side with the higher edge. Now the upper bound is automatic, and the lower one requires

E ≥ V0/(1 − μ).

At equality the zero lies at normal incidence. As E rises, θ_B increases from 0° towards arctan √μ. For example, exchange the two masses but keep V0 = 0.05 eV. Then μ = 0.07/0.11, and the first zero appears at E = 0.05/(1 − 0.636) = 0.1375 eV. A direct check at normal incidence uses v² = 2(E − V)/m: 0.1375/0.11 and 0.0875/0.07 are both 1.25, so the velocities agree.

For equal masses and V0 ≠ 0, the equation before the division by μ − 1 would demand V0 = 0. There is no zero.

The thresholds were tested by solving the matching equations over a grid of angles up to 89.9°, with V0 = ±0.05 eV and the two masses in either order. In all four cases r had no sign change at 3% below the predicted threshold energy and one at 3% above it.

**The example at 0.25 eV**

Here μ = 0.11/0.07 = 1.5714. The threshold is 0.1375 eV, so an angle exists at 0.25 eV:

V0/[(μ − 1)E] = 0.05/(0.5714 × 0.25) = 0.350,
μ/(1 + μ) = 1.5714/2.5714 = 0.6111,
sin²θ_B = 0.6111 × 1.350 = 0.825,
θ_B = 65.3°.

At this angle k1 = 0.2835 nm⁻¹ and k2 = 0.4455 nm⁻¹. The wavenumbers differ by the factor μ, while both normal velocities are 4.69 × 10⁵ m/s.

The energy balance shows how a heavier electron on a higher band edge can keep its normal velocity. On the left the in-plane kinetic energy is E sin²θ_B = 206 meV. With q fixed, it falls on the right to 206/1.5714 = 131 meV. This releases 75 meV for normal motion, of which the step takes 50 meV. The normal kinetic energy therefore rises from 44 to 69 meV. Its ratio is μ, as equal velocities and unequal masses require.

At the same energy, the reflection probability varies with angle as follows:

0°: R = 0.028
30°: R = 0.023
50°: R = 0.011
65.3°: R = 0
80°: R = 0.106
85°: R = 0.336

At normal incidence v1 > v2 and r is positive. Near grazing incidence v1 tends to zero while v2 stays finite, so r tends to −1. The amplitude passes through zero between these limits.

The mass difference also decides whether the wave can enter the far side. Propagation there requires k2² ≥ 0, or

sin²θ ≤ μ(1 − V0/E).

For V0 > 0 and μ > 1, this allows all angles when μ(1 − V0/E) ≥ 1, which rearranges to E ≥ μV0/(μ − 1). Total reflection thus disappears at the threshold where the angle of zero reflection enters from grazing incidence. If m2 were reduced to m1 with V0 and E held fixed, the limit would be sin²θ = 0.8, or 63.4°. The beam at 65.3° would then be totally reflected.

The tempting solution can now be judged. Its energy, 0.1375 eV, is this threshold. There k1 = k2 at every angle, so v1/v2 = m2/m1 = μ and

r = (μ − 1)/(μ + 1) = 0.5714/2.5714 = 0.222.

The true reflection probability is 0.222² = 0.049 at every angle below grazing. In this model, the energy claimed to be transparent at all angles is transparent at none. This verdict rests on the adopted operator. For the ordering a = −1/2, b = 0, the continuous quantities are ψ/√m and its derivative. Then r = (k1 − k2)/(k1 + k2) and t = √μ(1 + r), the current is conserved, and 0.1375 eV is transparent at every angle. Counting particles refutes the pair of conditions first used, not this r by itself.

**The relation to Brewster's angle**

Write the electron equation as

∇·[(1/m)∇ψ] + (2/ħ²)(E − V)ψ = 0.

For light polarized in the plane of incidence, the magnetic field H points along the interface, perpendicular to that plane. Maxwell's equations give

∇·[(1/ε)∇H] + ω²μ_p H = 0,

with permittivity ε and permeability μ_p. The two problems correspond through ε ↔ m and μ_p ↔ E − V, up to constant factors, when E lies above both band edges. The matching conditions correspond too: H and (1/ε)∂H/∂x are continuous.

Two non-magnetic media have equal μ_p, which corresponds to V0 = 0. The formula then reduces to

sin²θ_B = μ/(1 + μ), cos²θ_B = 1/(1 + μ), tan θ_B = √μ.

This is Brewster's law, since the refractive index ratio is √(m2/m1) = √μ. The angle no longer depends on energy. For the example's masses it is 51.4°.

The direction θ2 of the transmitted wave follows from tan θ2 = q/k2. At zero reflection k2 = μk1, so

tan θ2 = q/(μk1) = tan θ_B/μ.

For V0 = 0 this gives tan θ2 = 1/√μ, hence θ_B + θ2 = 90°. The refracted ray is perpendicular to the direction a reflected ray would take. In the example the angles are 51.4° and 38.6°.

With V0 ≠ 0 this right angle is lost. It would require tan θ_B tan θ2 = 1, hence tan²θ_B = μ, which the general formula gives only for V0 = 0. At 0.25 eV the step of 0.05 eV gives θ2 = 54.1° and a sum of 119.4°. The electron problem then resembles light entering a medium with a different permeability as well. Matching normal velocities is the general condition within this model; perpendicular rays are a special consequence.

**A limit of the velocity rule**

The phrase "normal velocities match" relies on parabolic bands. A two-band Kane model without spin-orbit terms shows what changes. Let f be the conduction-band envelope, g the vector of valence-band envelopes, p the momentum operator, P the interband coupling and Eg the local gap. With ε now denoting E − V, the energy above the local conduction edge, the coupled equations are

εf = p·(Pg),
(ε + Eg)g = P p f.

Eliminating g gives

εf = p·[P²/(ε + Eg)] p f.

Comparison with p²/(2m) at the band edge gives P²/Eg = 1/(2m). At energy ε the mass in the equation is therefore

m(ε) = m(1 + ε/Eg).

At fixed E these masses are constants on each side. The earlier derivation of the angle applies unchanged with them, and zero reflection requires k1/m1(ε1) = k2/m2(ε2). The group velocity is different. The dispersion is ε(1 + ε/Eg) = ħ²(k² + q²)/(2m), where k is the normal wavenumber. Differentiating with respect to k gives

(1 + 2ε/Eg) dε/dk = ħ²k/m,
v = ħk/[m(1 + 2ε/Eg)].

The factor 2 prevents the matching condition from being equality of group velocities in general.

With rough gaps of 1.4 eV on the left and 1.9 eV on the right, the masses at 0.25 eV are

m1(ε1) = 0.07(1 + 0.25/1.4) m0 = 0.0825 m0,
m2(ε2) = 0.11(1 + 0.20/1.9) m0 = 0.1216 m0.

The angle becomes 67.0°, an increase of 1.7°. At that angle the normal group velocity on the far side is 5% larger than on the incident side, yet the reflection is zero.

**The model beside a real junction**

The parameters lie roughly in the regime of a junction between GaAs and partly ordered GaInP. The offset of such a junction depends on the degree of ordering, so 0.05 eV is a round model value. Ordering can also make the mass anisotropic. With the far normal mass fixed, lowering its in-plane mass by 10% moves θ_B from 65.3° to 70.9°, while raising it by 10% gives 61.8°. This ignores any tilt of the mass axes against the interface. An offset 10 meV lower or higher gives 62.2° or 68.7°. The far mass of 0.11 m0 is on the high side for GaInP, for which values near 0.09 m0 are also in use. With m1 = 0.067 m0, a far mass of 0.092 m0 gives 70.5° and one of 0.088 m0 gives 74.7°, with thresholds of 0.18 and 0.21 eV. The matching rule matters too. For a general ordering, zero reflection requires k1 m1^b = k2 m2^b; b = −1/2 gives 47.9°, and b = 0 gives no zero at 0.25 eV. The two-band model above leads to the adopted form, but it does not describe the atomic structure of a real interface. The example thus locates the angle to several degrees at best, and only if the adopted matching rule holds; measured masses and offsets would be needed for a design.

A real junction also has band bending. A field of 10 kV/cm drops 22 meV over one normal wavelength of 22 nm, half of the 44 meV of incident normal kinetic energy. The flat-band model omits this change of kinetic energy, and its effect on the angle and on the reflection has not been calculated.

Two other departures were calculated with the angle held at 65.3°. Changing E by the thermal energy at 300 K, 26 meV, gives R below 5 × 10⁻⁴. Grading V and 1/m as tanh(x/w), with w = 0.5 nm, gives R of about 8 × 10⁻⁵.

Such electrons must be injected: the Boltzmann factor for 0.25 eV at 300 K is 6 × 10⁻⁵. With a rough scattering time of 0.15 ps and the parabolic speed, their mean path is about 170 nm, or 70 nm along the normal. With the angle held at 65.3°, the lower speed in the Kane model shortens both by about a fifth. Only a fraction 1/e of the beam is still unscattered after one mean path, so the source must be well within that distance for most of the beam to arrive unscattered. The energy is also only about 40 meV below a satellite valley of the incident material, placed roughly at 0.29 eV. On the far side, interpolated band parameters place the L valley of GaInP roughly 0.1 eV above the band edge, so the electron, with 0.20 eV there, may already lie above it. Transfer into satellite valleys on either side is outside the model. Finally, R is already only 3% at normal incidence. An experiment would have to resolve a small reflected signal falling to zero, with a much stronger rise towards grazing incidence. The numerical output below lists the values used.

Computed results

```
Incident mass m1: 0.070 m0
Far mass m2: 0.110 m0
Mass ratio mu: 1.5714
Step V0: 0.050 eV
Energy E: 0.250 eV
Threshold energy: 0.1375 eV
sin^2 theta_B: 0.8250
Zero-reflection angle: 65.27 deg
Refraction angle: 54.10 deg
Sum of these angles: 119.38 deg
k1: 0.2835 1/nm
k2: 0.4455 1/nm
q: 0.6156 1/nm
Normal velocity, incident side: 4.6888 1e5 m/s
Normal velocity, far side: 4.6888 1e5 m/s
Incident normal kinetic energy: 43.8 meV
R at 0 deg: 0.02796
R at 30 deg: 0.02284
R at 50 deg: 0.01095
R at 80 deg: 0.10582
R at 85 deg: 0.33588
R at theta_B: 0.0e+00
R at theta_B if m2=m1: 1.0000
theta_B at 0.15 eV: 79.63 deg
theta_B at 0.20 eV: 69.60 deg
Zero-reflection energy at 70 deg: 0.1967 eV
theta_B for V0=0: 51.42 deg
Refraction angle for V0=0: 38.58 deg
Rough gap, incident side: 1.4 eV
Rough gap, far side: 1.9 eV
Kane mass m1(E): 0.0825 m0
Kane mass m2(E): 0.1216 m0
Kane theta_B: 67.00 deg
Kane velocity ratio far/incident: 1.0514
theta_B, far in-plane mass -10%: 70.86 deg
theta_B, far in-plane mass +10%: 61.82 deg
theta_B, V0 lower by 10 meV: 62.18 deg
theta_B, V0 higher by 10 meV: 68.68 deg
Temperature: 300 K
kT: 25.85 meV
R at theta_B, E-kT: 4.80e-04
R at theta_B, E+kT: 2.72e-04
Boltzmann factor exp(-E/kT): 6.31e-05
Grading length in tanh(x/w): 0.5 nm
R at theta_B, graded interface: 7.51e-05
Normal wavelength, incident side: 22.2 nm
Electric field: 10 kV/cm
Potential drop per normal wavelength: 22.2 meV
Rough scattering time: 0.15 ps
Scattering length along path: 168 nm
Scattering length along normal: 70 nm
Rough satellite-valley energy: 0.29 eV
Margin below satellite valley: 40 meV
```
